**Sampling impact parameters: uniform area against uniform radius**

For hard spheres with contact distance $D$ and head-on energy transfer $T_{\max}$, impact parameters $p$ uniform in area give a mean transfer of $T_{\max}/2$, while unweighted uniform radii give $2T_{\max}/3$. The weight $2p/D$ restores the correct mean; on a larger disc of radius $P$, the unweighted bias is $4P/(3D)$. The program asserts these means, the transfer spectra on the contact disc and the variances of the two correct estimators, using vector collision dynamics and stratified sums. It also places atoms at random around an oblique path and obtains a mean of $0.5015\pm0.0010$ in units of $T_{\max}$, consistent with one half. The scattering integral for soft potentials is tested against the Rutherford law and against trajectories integrated in time. For 1 keV boron in amorphised silicon, the output shows a bias in mean transfer of 6.9 for hard spheres and 5.0 for the ZBL potential. With an estimated electronic loss included, the total energy loss in the ZBL case is too high by a factor of 4.2.

## Verification by program

```python
"""Impact-parameter sampling for binary collisions of an implanted ion.
Result under test: hard spheres with contact distance D transfer on average
Tmax/2 if impact parameters p are uniform in area, but 2*Tmax/3 if p is
uniform in radius and unweighted. The weight 2p/D corrects the second mean.
For a sampling disc of radius P > D the bias becomes 4P/(3D).
E: ion energy, Tmax: head-on transfer, r = D/P, N: atomic density.
Energies are in eV, lengths in nm, masses in u unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

# Example: boron into amorphised silicon, rounded parameters
Z1, Z2, m1, m2 = 5, 14, 11.0, 28.0
E, N, threshold, temperature = 1000.0, 50.0, 15.0, 300.0
E_cm = E * m2 / (m1 + m2)
Tmax = 4 * m1 * m2 / (m1 + m2)**2 * E
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
coulomb = Z1 * Z2 * sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
a_screen = 0.88534 * bohr / (Z1**0.23 + Z2**0.23)
amplitudes = np.array([0.18175, 0.50986, 0.28022, 0.02817])
decays = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def zbl_screening(distance):
    x = np.asarray(distance)[..., None] / a_screen
    return np.sum(amplitudes * np.exp(-decays * x), axis=-1)


def no_screening(distance):
    return np.ones_like(np.asarray(distance, dtype=float))


def closest_approach(p, screening):
    def radial(distance):
        return (1 - coulomb * float(screening(distance)) / (distance * E_cm)
                - (p / distance)**2)
    upper = 1.01 * (p + coulomb / E_cm)
    return brentq(radial, 1e-4, upper, xtol=1e-15, rtol=1e-14)


nodes, node_weights = np.polynomial.legendre.leggauss(80)


def soft_fraction(p, screening=zbl_screening):
    """T/Tmax = sin^2(theta/2) from the classical scattering integral."""
    r_min = closest_approach(p, screening)
    alpha = np.pi / 4 * (nodes + 1)
    u = np.cos(alpha)
    radial = (1 - coulomb * u * screening(r_min / u) / (r_min * E_cm)
              - (p * u / r_min)**2)
    integral = np.pi / 4 * np.sum(node_weights * np.sin(alpha)
                                  / np.sqrt(radial))
    theta = np.pi - 2 * p / r_min * integral
    return np.sin(theta / 2)**2


def integrate_radius(function, low, high):
    points = low + (high - low) * (nodes + 1) / 2
    values = np.array([function(p) for p in points])
    return (high - low) / 2 * np.sum(node_weights * values)


D = closest_approach(0.0, zbl_screening)
flight = N**(-1 / 3)
P = 1 / np.sqrt(np.pi * N * flight)
r = D / P


def billiard_transfer(offset, axis):
    """Recoil energy by reflecting the relative velocity at contact."""
    p_squared = np.sum(offset**2, axis=1)
    hit = p_squared < D**2
    depth = np.sqrt(np.clip(1 - p_squared / D**2, 0, None))
    normal = offset / D + depth[:, None] * axis
    before = np.sqrt(2 * E / m1) * axis
    after = before - 2 * (normal @ before)[:, None] * normal
    recoil_velocity = m1 / (m1 + m2) * (before - after)
    energy = 0.5 * m2 * np.sum(recoil_velocity**2, axis=1)
    return np.where(hit, energy, 0.0)


def transfer_at(p):
    offset = np.zeros((len(p), 3))
    offset[:, 0] = p
    return billiard_transfer(offset, np.array([0.0, 0.0, 1.0]))


# Collision dynamics against the hard-sphere transfer law
p_test = D * np.linspace(0, 0.999, 50)
assert np.allclose(transfer_at(p_test), Tmax * (1 - (p_test / D)**2),
                   rtol=1e-9, atol=1e-9)

# Random atoms around an oblique path: no area law is put in
rng = np.random.default_rng(12345)
axis = np.array([1.0, 2.0, 2.0]) / 3
atoms = D * rng.uniform(-1.2, 1.2, (400000, 3))
along = atoms @ axis
offset = atoms - along[:, None] * axis
p_atoms = np.linalg.norm(offset, axis=1)
inside = (np.abs(along) < 0.5 * D) & (p_atoms < D)
geometric = billiard_transfer(offset[inside], axis) / Tmax
geo_mean = geometric.mean()
geo_error = geometric.std(ddof=1) / np.sqrt(len(geometric))
assert abs(geo_mean - 0.5) < 5 * geo_error
assert abs(geo_mean - 2 / 3) > 50 * geo_error
inner_atoms = np.mean(p_atoms[inside] < D / 2)
assert abs(inner_atoms - 0.25) < 5 * np.sqrt(0.1875 / inside.sum())

# Stratified sums over the uniform variate: means, spectra and variances
variate = (np.arange(400000) + 0.5) / 400000


def disc_statistics(radius):
    area = transfer_at(radius * np.sqrt(variate)) / Tmax
    naive = transfer_at(radius * variate) / Tmax
    weighted = 2 * variate * naive
    return area, naive, weighted


area, naive, weighted = disc_statistics(D)
assert abs(area.mean() - 1 / 2) < 1e-5
assert abs(naive.mean() - 2 / 3) < 1e-5
assert abs(weighted.mean() - 1 / 2) < 1e-5
assert abs(area.var() - 1 / 12) < 1e-5
assert abs(weighted.var() - 23 / 420) < 1e-5
for level in (0.1, 0.5, 0.9):
    assert abs(np.mean(area > level) - (1 - level)) < 1e-4
    assert abs(np.mean(naive > level) - np.sqrt(1 - level)) < 1e-4
high_area, high_naive = np.mean(area > 0.9), np.mean(naive > 0.9)
inner_naive = np.mean(D * variate < D / 2)

big_area, big_naive, big_weighted = disc_statistics(P)
assert np.isclose(big_area.mean(), r**2 / 2, rtol=1e-4)
assert np.isclose(big_naive.mean(), 2 * r / 3, rtol=1e-4)
assert np.isclose(big_weighted.mean(), r**2 / 2, rtol=1e-4)
assert np.isclose(big_area.var(), r**2 / 3 - r**4 / 4, rtol=1e-3)
assert np.isclose(big_weighted.var(), 32 * r**3 / 105 - r**4 / 4, rtol=1e-3)
hard_bias = big_naive.mean() / big_area.mean()
assert np.isclose(hard_bias, 4 / (3 * r), rtol=1e-3)
samples_area = big_area.var() / (0.01 * big_area.mean())**2
samples_weighted = big_weighted.var() / (0.01 * big_weighted.mean())**2

# A short real Monte Carlo run on the contact disc
draws = rng.random(10000)
run_area = transfer_at(D * np.sqrt(draws)) / Tmax
run_naive = transfer_at(D * draws) / Tmax
run_weighted = 2 * draws * run_naive
runs = []
for scores, target in ((run_area, 1 / 2), (run_naive, 2 / 3),
                       (run_weighted, 1 / 2)):
    error = scores.std(ddof=1) / np.sqrt(len(scores))
    assert abs(scores.mean() - target) < 5 * error
    runs.append((scores.mean(), error))

# Scattering integral: Rutherford law, then a time-integrated trajectory
for p in (0.01, 0.05, 0.15):
    rutherford = 1 / (1 + (2 * p * E_cm / coulomb)**2)
    assert abs(soft_fraction(p, no_screening) - rutherford) < 1e-7


def relative_motion(time, state):
    x, y, vx, vy = state
    distance = np.hypot(x, y)
    terms = amplitudes * np.exp(-decays * distance / a_screen)
    force = coulomb * (terms.sum() / distance**2
                       + np.sum(terms * decays) / (a_screen * distance))
    return [vx, vy, force * x / distance, force * y / distance]


speed = np.sqrt(2 * E_cm)
for p in (0.02, 0.06):
    path = solve_ivp(relative_motion, (0, 4.5 / speed),
                     [-2.0, p, speed, 0.0], method="DOP853",
                     rtol=1e-10, atol=1e-12)
    angle = np.arctan2(path.y[3, -1], path.y[2, -1])
    assert abs(np.sin(angle / 2)**2 - soft_fraction(p)) < 1e-5

# Soft potential on the same disc
soft_true = Tmax * integrate_radius(
    lambda p: soft_fraction(p) * 2 * p / P**2, 0, P)
soft_naive = Tmax * integrate_radius(lambda p: soft_fraction(p) / P, 0, P)
soft_bias = soft_naive / soft_true
soft_profile = [soft_fraction(p) for p in np.linspace(0.001, P, 60)]
assert np.all(np.diff(soft_profile) < 0)
assert soft_naive > soft_true
outside = Tmax * integrate_radius(
    lambda p: soft_fraction(p) * 2 * p / P**2, P, 4 * P)
p_threshold = brentq(lambda p: Tmax * soft_fraction(p) - threshold, 1e-3, P)
below_threshold = Tmax * integrate_radius(
    lambda p: soft_fraction(p) * 2 * p / P**2, p_threshold, P)

# Electronic loss: Lindhard-Scharff cross section, first in atomic units
velocity_au = np.sqrt(2 * (E / hartree) / (m1 * sc.atomic_mass / sc.m_e))
electronic_au = (8 * np.pi * Z1**(7 / 6) * Z2
                 / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * velocity_au)
electronic_stopping = N * electronic_au * hartree * bohr**2
electronic_loss = electronic_stopping * flight
total_bias = ((soft_naive + electronic_loss)
              / (soft_true + electronic_loss))

# Wave mechanics: hard-sphere momentum-transfer cross section
reduced_mass = m1 * m2 / (m1 + m2) * sc.atomic_mass
wave_number = np.sqrt(2 * reduced_mass * E_cm * sc.e) / sc.hbar * 1e-9
kD = wave_number * D
orders = np.arange(int(kD + 12 * kD**(1 / 3)) + 2)
phases = np.arctan(spherical_jn(orders, kD) / spherical_yn(orders, kD))
transport = (4 * np.pi / wave_number**2
             * np.sum((orders[:-1] + 1) * np.sin(np.diff(phases))**2))
wave_ratio = transport / (np.pi * D**2)
assert abs(wave_ratio - 1) < 0.05

thermal = 1.5 * sc.k * temperature / sc.e

print(f"Ion energy E: {E:.0f} eV")
print(f"Ion and target masses: {m1:.0f}, {m2:.0f} u")
print(f"Atomic density N: {N:.0f} nm^-3")
print(f"Centre-of-mass energy: {E_cm:.1f} eV")
print(f"Maximum transfer Tmax: {Tmax:.1f} eV")
print(f"ZBL screening length: {a_screen:.5f} nm")
print(f"Contact distance D: {D:.5f} nm")
print(f"Flight length L: {flight:.4f} nm")
print(f"Sampling radius P: {P:.4f} nm")
print(f"Ratio r = D/P: {r:.4f}")
print("-- Contact disc, radius D --")
print(f"Random atoms, contacts counted: {inside.sum()}")
print(f"Random atoms, mean T/Tmax: {geo_mean:.4f} +- {geo_error:.4f}")
print(f"Random atoms, fraction p < D/2: {inner_atoms:.4f}")
print(f"Naive radii, fraction p < D/2: {inner_naive:.4f}")
print(f"Area mean T/Tmax: {area.mean():.5f}")
print(f"Naive mean T/Tmax: {naive.mean():.5f}")
print(f"Weighted-radius mean T/Tmax: {weighted.mean():.5f}")
print(f"Area mean transfer: {area.mean() * Tmax:.1f} eV")
print(f"Naive mean transfer: {naive.mean() * Tmax:.1f} eV")
print(f"Fraction T > 0.9 Tmax, area: {high_area:.4f}")
print(f"Fraction T > 0.9 Tmax, naive: {high_naive:.4f}")
print(f"Variance of T/Tmax, area: {area.var():.5f}")
print(f"Variance of T/Tmax, weighted radius: {weighted.var():.5f}")
print(f"Monte Carlo run, draws: {len(draws)}")
for name, (mean, error) in zip(("area", "naive", "weighted"), runs):
    print(f"Run mean T/Tmax, {name}: {mean:.4f} +- {error:.4f}")
print("-- Flight disc, radius P, hard spheres --")
print(f"True mean transfer: {big_area.mean() * Tmax:.2f} eV")
print(f"Naive mean transfer: {big_naive.mean() * Tmax:.2f} eV")
print(f"Naive/true ratio: {hard_bias:.3f}")
print(f"True stopping: {big_area.mean() * Tmax / flight:.1f} eV/nm")
print(f"Naive stopping: {big_naive.mean() * Tmax / flight:.1f} eV/nm")
print(f"Draws for 1% error, area: {samples_area:.0f}")
print(f"Draws for 1% error, weighted radius: {samples_weighted:.0f}")
print("-- Effects outside the hard-sphere model --")
print(f"ZBL true mean transfer: {soft_true:.2f} eV")
print(f"ZBL naive mean transfer: {soft_naive:.2f} eV")
print(f"ZBL naive/true ratio: {soft_bias:.3f}")
print(f"ZBL/hard-sphere true mean: {soft_true / (Tmax * r**2 / 2):.3f}")
print(f"ZBL true nuclear stopping: {soft_true / flight:.1f} eV/nm")
print(f"Electronic stopping: {electronic_stopping:.1f} eV/nm")
print(f"Electronic loss per flight: {electronic_loss:.2f} eV")
print(f"Naive/true total loss, ZBL + electronic: {total_bias:.3f}")
print(f"ZBL loss from P to 4P / loss inside P: {outside / soft_true:.4f}")
print(f"Rough displacement threshold: {threshold:.0f} eV")
print(f"ZBL energy share below threshold: {below_threshold / soft_true:.3f}")
print(f"Wave number times D: {kD:.1f}")
print(f"Quantum/classical hard-sphere stopping: {wave_ratio:.4f}")
print(f"Mean thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print("all tests passed")
```

Running it gives:

```
Ion energy E: 1000 eV
Ion and target masses: 11, 28 u
Atomic density N: 50 nm^-3
Centre-of-mass energy: 717.9 eV
Maximum transfer Tmax: 810.0 eV
ZBL screening length: 0.01427 nm
Contact distance D: 0.02971 nm
Flight length L: 0.2714 nm
Sampling radius P: 0.1531 nm
Ratio r = D/P: 0.1940
-- Contact disc, radius D --
Random atoms, contacts counted: 90930
Random atoms, mean T/Tmax: 0.5015 +- 0.0010
Random atoms, fraction p < D/2: 0.2504
Naive radii, fraction p < D/2: 0.5000
Area mean T/Tmax: 0.50000
Naive mean T/Tmax: 0.66667
Weighted-radius mean T/Tmax: 0.50000
Area mean transfer: 405.0 eV
Naive mean transfer: 540.0 eV
Fraction T > 0.9 Tmax, area: 0.1000
Fraction T > 0.9 Tmax, naive: 0.3162
Variance of T/Tmax, area: 0.08333
Variance of T/Tmax, weighted radius: 0.05476
Monte Carlo run, draws: 10000
Run mean T/Tmax, area: 0.4981 +- 0.0029
Run mean T/Tmax, naive: 0.6654 +- 0.0030
Run mean T/Tmax, weighted: 0.5021 +- 0.0023
-- Flight disc, radius P, hard spheres --
True mean transfer: 15.24 eV
Naive mean transfer: 104.75 eV
Naive/true ratio: 6.874
True stopping: 56.1 eV/nm
Naive stopping: 385.9 eV/nm
Draws for 1% error, area: 344346
Draws for 1% error, weighted radius: 52844
-- Effects outside the hard-sphere model --
ZBL true mean transfer: 22.00 eV
ZBL naive mean transfer: 110.49 eV
ZBL naive/true ratio: 5.021
ZBL/hard-sphere true mean: 1.444
ZBL true nuclear stopping: 81.1 eV/nm
Electronic stopping: 20.6 eV/nm
Electronic loss per flight: 5.58 eV
Naive/true total loss, ZBL + electronic: 4.207
ZBL loss from P to 4P / loss inside P: 0.0007
Rough displacement threshold: 15 eV
ZBL energy share below threshold: 0.063
Wave number times D: 489.3
Quantum/classical hard-sphere stopping: 1.0008
Mean thermal energy at 300 K: 0.0388 eV
all tests passed
```
